# Dopant concentration at a silicon–oxide interface during annealing: two derivations

## A preference of twenty to one, and a loss of 44 %

A silicon wafer doped uniformly to $1.0\times10^{17}$ cm$^{-3}$ lies beneath undoped oxide and is annealed for 60 s at 1100 °C. At equilibrium the dopant prefers silicon: its concentration there is 20 times that in the adjoining oxide. Yet in the model below the silicon at the interface keeps only 55.8 % of its dopant. With equal diffusivities in the two materials and the same preference, it would keep 95.2 %.

The equilibrium ratio fixes how concentrations compare across the interface. It does not fix how much oxide the dopant reaches. That depends on the diffusivities, here $D_{\rm si}=2.0\times10^{-13}$ and $D_{\rm ox}=5.0\times10^{-11}$ cm²/s. The result to be derived is

$$C_s=\frac{C_0}{1+r},\qquad r=\frac{1}{m}\sqrt{\frac{D_{\rm ox}}{D_{\rm si}}}, \tag{1}$$

where $C_0$ is the initial silicon concentration, $C_s$ the concentration on the silicon side of the interface, and $m$ the equilibrium silicon-to-oxide concentration ratio.

## The model

Silicon occupies $x>0$ and oxide $x<0$. Both are taken as infinitely thick, which requires real layers to be thick compared with their diffusion lengths. The diffusivities are constant, no electric field acts on the dopant, and the interface neither moves nor stores dopant. Mass balance with Fick's law then gives, in each layer,

$$\frac{\partial C}{\partial t}=D\,\frac{\partial^2 C}{\partial x^2}. \tag{2}$$

Initially $C_{\rm si}=C_0$ and $C_{\rm ox}=0$, and these values persist far from the interface. Transfer across the interface is assumed fast enough to maintain equilibrium there, so at $x=0$ and $t>0$

$$C_{\rm si}=m\,C_{\rm ox},\qquad D_{\rm si}\frac{\partial C_{\rm si}}{\partial x}=D_{\rm ox}\frac{\partial C_{\rm ox}}{\partial x}=J. \tag{3}$$

Concentration rises with $x$ and dopant flows toward negative $x$, so $J$ is the positive flux from silicon into oxide.

## First derivation: a problem without a length

Stretch $x$ by a factor $\lambda$ and $t$ by $\lambda^2$. Equation (2) is unchanged, and so are the initial values, the far values and conditions (3). This suggests a solution that depends on $x/\sqrt t$ alone. In each layer set

$$C=f(\eta),\qquad \eta=\frac{x}{2\sqrt{Dt}}.$$

Since $\partial\eta/\partial t=-\eta/(2t)$ and $\partial\eta/\partial x=1/(2\sqrt{Dt})$, equation (2) becomes

$$-\frac{\eta}{2t}f'=D\,\frac{f''}{4Dt}\quad\Longrightarrow\quad f''+2\eta f'=0.$$

This is a first-order equation for $f'$, with solution $f'=K e^{-\eta^2}$. Integrating once more gives $f=A+B\,{\rm erf}(\eta)$, where ${\rm erf}(\eta)=(2/\sqrt\pi)\int_0^\eta e^{-y^2}dy$.

In silicon, $f(0)=C_s$ gives $A=C_s$. The far value gives $A+B=C_0$, hence $B=C_0-C_s$. In oxide, equilibrium gives $A=C_s/m$. There $\eta\to-\infty$ far away, so $A-B=0$ and $B=C_s/m$. With ${\rm erfc}=1-{\rm erf}$ and ${\rm erf}(-\eta)=-{\rm erf}(\eta)$,

$$C_{\rm si}=C_s+(C_0-C_s)\,{\rm erf}\frac{x}{2\sqrt{D_{\rm si}t}},\qquad
C_{\rm ox}=\frac{C_s}{m}\,{\rm erfc}\frac{-x}{2\sqrt{D_{\rm ox}t}}. \tag{4}$$

One condition remains, the equality of fluxes. The slope of erf at the origin is $2/\sqrt\pi$, and the chain rule supplies $1/(2\sqrt{Dt})$. Therefore

$$D_{\rm si}\frac{C_0-C_s}{\sqrt{\pi D_{\rm si}t}}=D_{\rm ox}\frac{C_s/m}{\sqrt{\pi D_{\rm ox}t}}
\quad\Longrightarrow\quad
\sqrt{D_{\rm si}}\,(C_0-C_s)=\frac{\sqrt{D_{\rm ox}}}{m}\,C_s .$$

The factor $1/\sqrt{\pi t}$ has cancelled, which is why a constant $C_s$ can satisfy the condition at every $t>0$. Dividing by $\sqrt{D_{\rm si}}$ gives $C_0-C_s=rC_s$, which is (1).

It remains to exclude other solutions. Let $w$ be the difference of two solutions with the same data, decaying at large distance, and define

$$E=\frac12\int_0^\infty w_{\rm si}^2\,dx+\frac m2\int_{-\infty}^0 w_{\rm ox}^2\,dx .$$

Differentiating, using (2) and integrating by parts gives

$$\frac{dE}{dt}=-D_{\rm si}\!\int_0^\infty\!\Big(\frac{\partial w_{\rm si}}{\partial x}\Big)^2dx-mD_{\rm ox}\!\int_{-\infty}^0\!\Big(\frac{\partial w_{\rm ox}}{\partial x}\Big)^2dx-\big(w_{\rm si}-m\,w_{\rm ox}\big)_{x=0}\,J_w ,$$

where $J_w$ is the common interface flux of $w$. The last term vanishes by equilibrium, so $E$ cannot grow. It starts at zero and is never negative, so it stays zero and the two solutions coincide.

### What the result says

Each material takes part to a depth of order $\sqrt{Dt}$. The silicon can supply dopant in proportion to $\sqrt{D_{\rm si}}$. For a given $C_s$, the oxide takes it up in proportion to $\sqrt{D_{\rm ox}}/m$. The oxide's factor divided by the silicon's is $r$. Both depths grow as $\sqrt t$, so the surface concentration stays fixed while the depleted region widens.

If $r\to0$, because the oxide rejects the dopant or conducts it slowly, $C_s\to C_0$. If $r\to\infty$, $C_s\to0$ and the oxide acts as a perfect sink. For equal diffusivities $C_s=C_0\,m/(1+m)$. A large $m$ protects the surface if it is large compared with $\sqrt{D_{\rm ox}/D_{\rm si}}$; being large compared with one is not enough.

The dose lost by the silicon, per unit area, is the time integral of the flux:

$$M=\int_0^t (C_0-C_s)\sqrt{\frac{D_{\rm si}}{\pi t'}}\,dt'=2(C_0-C_s)\sqrt{\frac{D_{\rm si}t}{\pi}}. \tag{5}$$

The oxide gains the same dose, because the interface stores none.

## Second derivation: the response of each layer

The second route does not assume that $C$ depends on $x/\sqrt t$. It asks what flux each layer passes for a given surface concentration, and then joins the layers. Define the Laplace transform $\bar g(s)=\int_0^\infty g(t)e^{-st}dt$. Integration by parts turns $\partial g/\partial t$ into $s\bar g-g(0)$.

In silicon use the deficit $v=C_0-C_{\rm si}$, which starts at zero. Equation (2) becomes $s\bar v=D_{\rm si}\,\partial^2\bar v/\partial x^2$. The solution that remains bounded at large $x$ is $\bar v(0)e^{-x\sqrt{s/D_{\rm si}}}$. Since $J=-D_{\rm si}\,\partial v/\partial x$ at $x=0$, and the constant $C_0$ transforms to $C_0/s$,

$$\bar J=\sqrt{sD_{\rm si}}\left(\frac{C_0}{s}-\bar C_{\rm si}\right). \tag{6}$$

From here on, concentrations without a position are interface values. In oxide the bounded solution is proportional to $e^{+x\sqrt{s/D_{\rm ox}}}$, because $x<0$, and so

$$\bar J=\sqrt{sD_{\rm ox}}\;\bar C_{\rm ox}. \tag{7}$$

Insert $\bar C_{\rm ox}=\bar C_{\rm si}/m$, equate (6) and (7), and divide by $\sqrt{sD_{\rm si}}$:

$$\frac{C_0}{s}-\bar C_{\rm si}=r\,\bar C_{\rm si}
\quad\Longrightarrow\quad
\bar C_{\rm si}=\frac{1}{s}\,\frac{C_0}{1+r}.$$

The factor $1/s$ is the transform of a constant. The interface concentration is therefore constant for $t>0$ and equal to (1). Here its constancy is an outcome. It arises because both layers respond with the same factor $\sqrt s$.

### A barrier at the interface

The same method shows how (1) fails when transfer is slow. Replace equilibrium by $J=k(C_{\rm si}-mC_{\rm ox})$, where $k$ is a transfer coefficient in cm/s. Equations (6) and (7) give $\bar C_{\rm si}=C_0/s-\bar J/\sqrt{sD_{\rm si}}$ and $\bar C_{\rm ox}=\bar J/\sqrt{sD_{\rm ox}}$. Hence

$$\frac{\bar J}{k}=\frac{C_0}{s}-\frac{a\bar J}{\sqrt s},\quad a=\frac1{\sqrt{D_{\rm si}}}+\frac m{\sqrt{D_{\rm ox}}}
\quad\Longrightarrow\quad
\bar J=\frac{kC_0}{\sqrt s\,(\sqrt s+b)},\quad b=ka .$$

Putting this flux back into the silicon response gives

$$\bar C_{\rm si}=\frac{C_0}{s}-\frac{kC_0}{\sqrt{D_{\rm si}}}\,\frac1{s(\sqrt s+b)},\qquad
\frac{1}{s(\sqrt s+b)}=\frac1b\left[\frac1s-\frac1{\sqrt s(\sqrt s+b)}\right].$$

The last term is the transform of $F(t)=e^{b^2t}{\rm erfc}(b\sqrt t)$. To see this, differentiate: $F'=b^2F-b/\sqrt{\pi t}$, with $F(0)=1$. The transform of $1/\sqrt{\pi t}$ is $1/\sqrt s$, so $s\bar F-1=b^2\bar F-b/\sqrt s$. Solving,

$$\bar F=\frac{\sqrt s-b}{\sqrt s\,(s-b^2)}=\frac1{\sqrt s(\sqrt s+b)}.$$

The prefactor is $k/(b\sqrt{D_{\rm si}})=1/(a\sqrt{D_{\rm si}})=1/(1+1/r)=r/(1+r)$. Therefore

$$C_{\rm si}(t)=C_0-\frac{rC_0}{1+r}\,[1-F(t)]=C_s\,[1+rF(t)]. \tag{8}$$

At $t=0$ this is $C_0$. Later it falls toward $C_s$. For large $z=b\sqrt t$, $F\approx1/(\sqrt\pi z)$, so the relative excess over $C_s$ is about $r/(\sqrt\pi z)$ and decays only as $t^{-1/2}$.

### An oxide of finite thickness

Let the oxide have thickness $L$ and a sealed outer face, with equilibrium at the inner one. The solution with zero slope at $x=-L$ is proportional to $\cosh[q(x+L)]$, $q=\sqrt{s/D_{\rm ox}}$. Equation (7) then acquires a factor $\tanh(qL)=(1-\epsilon)/(1+\epsilon)$, with $\epsilon=e^{-2qL}$, and

$$\bar C_{\rm si}=\frac{C_0}{s}\,\frac{1+\epsilon}{(1+r)+(1-r)\epsilon}
\approx\frac{C_s}{s}\left[1+\epsilon\left(1-\frac{1-r}{1+r}\right)\right]
=\frac{C_s}{s}\left[1+\frac{2r}{1+r}\,\epsilon\right],$$

to first order in $\epsilon$. The inverse transform of $\epsilon/s$ follows from (4): a layer held at unit surface concentration has the profile ${\rm erfc}[y/(2\sqrt{Dt})]$ at depth $y$, while its transform is $e^{-y\sqrt{s/D}}/s$. Setting $y=2L$ gives

$$\frac{C_{\rm si}(t)}{C_s}-1\approx\pm\frac{2r}{1+r}\,{\rm erfc}\frac{L}{\sqrt{D_{\rm ox}t}} . \tag{9}$$

The plus sign is for the sealed face. A perfectly absorbing face replaces tanh by coth, which changes $\epsilon$ to $-\epsilon$ and gives the minus sign. The depth $2L$ is the path to the outer face and back.

## What each derivation assumes

Both derivations use the same physical model to reach (1). They differ in what they can give up.

The first needs the absence of any fixed length or time. A barrier destroys this, because $D/k$ is a length, and so does a finite $L$. Linearity is less important. If the diffusivity depends on concentration, $\partial C/\partial t=\partial[D(C)\,\partial C/\partial x]/\partial x$ still keeps its form under $x\to\lambda x$, $t\to\lambda^2t$. A solution in $x/\sqrt t$ therefore still has a constant interface concentration, although its value is no longer given by (1).

The second needs linear equations with coefficients constant in time, so that each layer has a definite response. It tolerates lengths, and so yields (8) and (9). It does not handle $D(C)$.

A changing temperature breaks the constant coefficients, with one simple exception. If both diffusivities change by the same factor $\phi(t)$ and $m$ stays fixed, the new time $\tau=\int_0^t\phi\,dt'$ restores (2) and (3) with constant diffusivities, and (1) survives.

## The numbers

The parameters are round and rough. With $m=20$,

$$r=\frac{\sqrt{250}}{20}=\frac{15.81}{20}=0.791,\qquad \frac{C_s}{C_0}=\frac1{1.791}=0.558 .$$

Thus $C_s=5.58\times10^{16}$ cm$^{-3}$, and the oxide side holds one twentieth of this, $2.79\times10^{15}$ cm$^{-3}$. The oxide concentration is small, but the dopant spreads over $2\sqrt{D_{\rm ox}t}=1095$ nm there, against $2\sqrt{D_{\rm si}t}=69.3$ nm in silicon. The factor 15.8 in depth nearly offsets the factor 20 in concentration, which explains the opening figures. From (5), the lost dose is

$$M=\frac{(4.415\times10^{16}\ {\rm cm^{-3}})(69.3\times10^{-7}\ {\rm cm})}{\sqrt\pi}=1.73\times10^{11}\ {\rm cm^{-2}} .$$

A finite-volume solution of the diffusion equations for this case, with a sealed oxide 2000 nm thick, also gives $C_s/C_0=0.5585$. Four test cases with both layers effectively infinite, $(D_{\rm ox}/D_{\rm si},m)=(250,20)$, $(0.01,0.3)$, $(4,0.5)$ and $(1,1)$, gave a strikingly small relative surface error of at most $4.5\times10^{-13}$. This does not measure the accuracy of the grid. In those cases the two grids were mirror images once lengths were divided by $\sqrt D$, so the discretization error cancelled at the interface. The profiles have no such protection; their largest error was $9.7\times10^{-6}$ of $C_0$, with oxide values multiplied by $m$.

For the 2000 nm oxide, (9) gives a relative change of $2\times10^{-7}$ at 60 s. It predicts 1 % at 249 s, where the finite-volume solution gives $+1.00$ % for a sealed face and $-1.00$ % for an absorbing one. For slow transfer, (8) gives a 1 % excess at 60 s if $k=1.1\times10^{-6}$ cm/s. A smaller $k$ gives a larger excess.

## Beside a real wafer

The example is closest to a uniformly doped wafer under deposited, undoped oxide in a short, inert anneal. A thermal oxide 2000 nm thick would not fit the initial conditions: growing it takes hours at 1100 °C, and the dopant redistributes during that time. Two values are far from typical. An oxide of 2000 nm is thick for a field oxide; one of about 500 nm would be comparable with $\sqrt{D_{\rm ox}t}$, and (1) would not apply at 60 s. The dopant is a generic acceptor that moves fast in oxide, whereas boron, phosphorus and arsenic in clean, dry oxide diffuse much more slowly than in silicon. After implantation, real devices also break the assumption of a constant $D_{\rm si}$, because damage can temporarily enhance diffusion. If $D_{\rm si}$ were ten times larger throughout the anneal, with the rest fixed, $r$ would fall to $0.791/\sqrt{10}=0.25$ and $C_s/C_0$ would rise to 0.80. A tenfold enhancement during only the first 10 s would leave 0.59 at 60 s. An implanted profile is not uniform either, and then (1) does not give the surface concentration. With constant diffusivities, $C_0/s$ in (6) is replaced by the transform of the surface concentration that an impermeable interface would give. The same steps then show that $1/(1+r)$ multiplies that concentration instead of $C_0$.

The equilibrium ratio enters $r$ directly, not under a square root, so a given factor in $m$ matters more than the same factor in $D_{\rm si}$. Halving $m$ gives $C_s/C_0=0.39$ and doubling it gives 0.72, with the diffusivities fixed. The four effects below are smaller for the rough inputs stated here:

- **Doping and internal field.** For an intrinsic carrier density of $1\times10^{19}$ cm$^{-3}$ and an acceptor diffusivity proportional to the hole density, the effective $D_{\rm si}$ at $C_0$ rises by 1.0 %. Half of this comes from the extra holes and half from drift in their field. Applying the rise throughout the silicon raises $C_s$ by 0.2 %.
- **Oxide charge.** A positive fixed charge of $1\times10^{11}$ cm$^{-2}$ produces a surface potential of 3 mV, or 2.6 % of $kT/q$. It raises the equilibrium density of negative acceptors by about that percentage, within a screening length of 2 nm. $C_s$ should then be read as the value extrapolated from outside this layer, with $m$ defined in the same way.
- **Residual oxidation.** Growth of 1 nm of oxide consumes 0.44 nm of silicon. The dopant it contained, at concentration $C_s$, is 1.4 % of the dose lost by diffusion. If the growth is steady over the 60 s, the rejected dopant raises $C_s$ by about 1.1 %.
- **Temperature error.** If the activation energy is 1 eV higher in oxide than in silicon, an error of $+10$ K lowers $C_s$ by 1.4 % at fixed $m$.

Within this model, the fraction $C_s/C_0$ depends only on $m$ and the diffusivity ratio, so its uncertainty comes from these two. Slow transfer, which the model excludes, could matter as much: by (8), $k=1\times10^{-8}$ cm/s would give $C_{\rm si}/C_0=0.86$ at 60 s. Storage at the interface is also excluded, although real Si/SiO$_2$ interfaces can trap dopant, and the lost dose here is only $1.7\times10^{11}$ cm$^{-2}$. An interface holding, in equilibrium, as much dopant as 10 nm of silicon at the surface concentration (about $5\times10^{10}$ cm$^{-2}$) would lower that concentration by 9 % at 60 s. The numerical output below lists the inputs of the example.

## Values computed for the example and the checks

```
TESTS
largest relative error, surface value: 4.5e-13
largest profile error, u/C0 (u=C or m*C): 9.7e-06
largest relative error, dose: 3.6e-05
EXAMPLE INPUTS (round, rough)
initial silicon concentration C0: 1.0e+17 cm^-3
silicon diffusivity Dsi: 2.0e-13 cm2/s
oxide diffusivity Dox: 5.0e-11 cm2/s
equilibrium ratio m: 20
temperature: 1100 C; time: 60 s
oxide thickness: 2000 nm
EXAMPLE RESULTS
Dox/Dsi: 250.0
sqrt(Dox/Dsi): 15.811
loss ratio r: 0.7906
Cs/C0, formula: 0.5585
Cs/C0, finite-volume solution: 0.5585
silicon-side concentration Cs: 5.585e+16 cm^-3
oxide-side concentration Cs/m: 2.792e+15 cm^-3
2 sqrt(Dsi t): 69.3 nm
2 sqrt(Dox t): 1095 nm
dose lost from silicon: 1.726e+11 cm^-2
Cs/C0 if diffusivities were equal: 0.9524
Cs/C0 for m halved: 0.3874
Cs/C0 for m doubled: 0.7167
NEGLECTED EFFECTS
finite oxide, relative size of change in Cs: 2.1e-07
time for a 1 % finite-oxide change: 249 s
solver at that time, sealed face: +1.00 %
solver at that time, absorbing face: -1.00 %
transfer coefficient for 1 % excess: 1.14e-06 cm/s
assumed intrinsic carrier density: 1.0e+19 cm^-3
rise of effective Dsi at C0: 1.00 %
Cs change if all Dsi rose so: +0.22 %
assumed fixed oxide charge: 1.0e+11 cm^-2
assumed relative permittivity of silicon: 11.7
screening length: 1.96 nm
surface potential: 3.02 mV
surface potential energy / kT: 2.56 %
assumed residual oxide growth: 1.0 nm
silicon consumed: 0.44 nm
its dopant / diffusive dose lost: 1.42 %
assumed activation energy, Dox minus Dsi: 1.0 eV
assumed temperature error: +10 K
resulting Cs change at fixed m: -1.35 %
```
